# Why PBE puts stretched H2+ below separated H and H+: a numerical check

```python
"""Result under test: PBE places stretched H2+ below separated H + H+.
For large separation R (atomic units), relative to the PBE hydrogen atom,
    E_PBE(R) - E(1) -> delta + 1/(4R),  delta = 2 E(1/2) - E(1) < 0,
where E(n) is the energy of a hydrogen atom with n electrons of one spin.
The exact H2+ energy instead tends to that of H + H+.
J is the Coulomb self-repulsion, Ex exchange, Exc exchange-correlation.
Energies are in hartree and lengths in bohr inside the program;
the printed values are in eV and angstrom unless a label says otherwise.
"""
import numpy as np
from numpy.polynomial import laguerre, legendre
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import gto, dft, scf, lib

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] * 1e10
PBE = "pbe,pbe"


def exact_h2plus(R, n_xi=9, n_eta=20):
    """Variational solution in prolate spheroidal coordinates, sigma_g."""
    a = 0.5 * R * np.sqrt(1 + 2 / R)
    x, wx = laguerre.laggauss(30)
    xi = 1 + x / (2 * a)
    wx = wx / (2 * a)
    f = laguerre.lagvander(x, n_xi - 1)
    df = np.array([laguerre.lagval(x, laguerre.lagder(c))
                   for c in np.eye(n_xi)]).T
    df = 2 * a * (df - f / 2)
    eta, we = legendre.leggauss(60)
    unit = np.eye(2 * n_eta)[::2]
    g = np.array([legendre.legval(eta, c) for c in unit]).T
    dg = np.array([legendre.legval(eta, legendre.legder(c))
                   for c in unit]).T

    def mat(u, w):
        return u.T @ (w[:, None] * u)

    A0, A1, A2 = (mat(f, wx * xi**k) for k in range(3))
    B0, B2 = mat(g, we), mat(g, we * eta**2)
    AK = mat(df, wx * (xi**2 - 1))
    BK = mat(dg, we * (1 - eta**2))
    H = R / 4 * (np.kron(AK, B0) + np.kron(A0, BK))
    H -= R**2 / 2 * np.kron(A1, B0)
    S = R**3 / 8 * (np.kron(A2, B0) - np.kron(A0, B2))
    return eigh(H, S, eigvals_only=True, subset_by_index=[0, 0])[0] + 1 / R


class OneOrbital:
    """One spin orbital with any occupation, in H (R None) or H2+."""

    def __init__(self, R=None):
        atoms = "H 0 0 0" if R is None else f"H 0 0 0; H 0 0 {R:.12f}"
        self.mol = gto.M(atom=atoms, unit="Bohr", spin=1, verbose=0,
                         charge=0 if R is None else 1,
                         basis="unc-aug-cc-pvtz")
        m = self.mol
        self.h = m.intor("int1e_kin") + m.intor("int1e_nuc")
        self.S = m.intor("int1e_ovlp")
        self.eri = m.intor("int2e", aosym="s8")
        self.grids = dft.gen_grid.Grids(m)
        self.grids.level = 3
        self.grids.build()
        self.ni = dft.numint.NumInt()
        self.enuc = 0.0 if R is None else 1 / R
        labels = m.ao_labels(fmt=None)
        nao = len(labels)
        columns = []
        if R is None:
            for i, lab in enumerate(labels):
                if lab[2][-1] == "s":
                    columns.append(np.eye(nao)[i])
        else:
            half = nao // 2
            for i, lab in enumerate(labels[:half]):
                if lab[3] in ("", "z", "z^2"):
                    c = np.zeros(nao)
                    c[i] = 1
                    c[i + half] = -1 if lab[2][-1] == "p" else 1
                    columns.append(c)
        self.G = np.array(columns).T

    def energy_fock(self, D, xc=PBE, exx=0.0):
        J, K = scf.hf.dot_eri_dm(self.eri, D, hermi=1)
        F = self.h + J - exx * K
        E = np.sum(D * self.h) + 0.5 * np.sum(D * (J - exx * K))
        if xc:
            _, exc, v = self.ni.nr_uks(self.mol, self.grids, xc,
                                       np.array([D, 0 * D]))
            E += float(exc)
            F = F + v[0]
        return E + self.enuc, F

    def core_energy(self):
        G = self.G
        return eigh(G.T @ self.h @ G, G.T @ self.S @ G,
                    eigvals_only=True)[0] + self.enuc

    def solve(self, occ=1.0, xc=PBE, exx=0.0):
        G, S, F = self.G, self.S, self.h
        accel = lib.diis.DIIS()
        for _ in range(80):
            _, c = eigh(G.T @ F @ G, G.T @ S @ G)
            orb = G @ c[:, 0]
            D = occ * np.outer(orb, orb)
            E, F = self.energy_fock(D, xc, exx)
            eps = orb @ F @ orb
            err = G.T @ (F @ D @ S - S @ D @ F) @ G
            if np.linalg.norm(err) < 1e-5:
                return E, eps, orb
            F = accel.update(F, err)
        raise RuntimeError("self-consistency not reached")


# Frozen exact 1s density: exchange from its definition and from libxc
t, wt = legendre.leggauss(300)
r, wr = 15 * (t + 1), 15 * wt
rho = np.exp(-2 * r) / np.pi
vol = 4 * np.pi * r**2 * wr
potential = 1 / r - np.exp(-2 * r) * (1 + 1 / r)
J1s = 0.5 * np.sum(vol * rho * potential)
assert abs(J1s - 5 / 16) < 1e-9


def pbe_exchange(scale, gradient=True):
    n = 2 * scale * rho
    s = 2 * n / (2 * (3 * np.pi**2)**(1 / 3) * n**(4 / 3))
    kappa, mu = 0.804, 0.06672455060314922 * np.pi**2 / 3
    F = 1 + kappa - kappa / (1 + mu * s**2 / kappa) if gradient else 1.0
    eps = -0.75 * (3 / np.pi)**(1 / 3) * n**(1 / 3)
    return 0.5 * np.sum(vol * n * eps * F)


def libxc_energy(scale, code):
    up = np.zeros((4, r.size))
    up[0], up[1] = scale * rho, -2 * scale * rho
    e = dft.libxc.eval_xc(code, np.array([up, 0 * up]), spin=1, deriv=0)[0]
    return np.sum(vol * scale * rho * np.asarray(e).ravel())


Ex1, Exh = pbe_exchange(1.0), pbe_exchange(0.5)
for scale, value in ((1.0, Ex1), (0.5, Exh)):
    assert abs(value - libxc_energy(scale, "pbe,")) < 1e-5
Ec1, Ech = libxc_energy(1.0, ",pbe"), libxc_energy(0.5, ",pbe")
lda1, ldah = pbe_exchange(1.0, False), pbe_exchange(0.5, False)
assert abs(2 * ldah - 2**(-1 / 3) * lda1) < 1e-10
assert 2 * Exh < 2**(-1 / 3) * Ex1
bound_x = -J1s / 2 + (1 - 2**(-1 / 3)) * abs(Ex1)
frozen_x = -J1s / 2 + 2 * Exh - Ex1
frozen_1s = frozen_x + 2 * Ech - Ec1
assert frozen_x < bound_x < 0 and frozen_1s < 0

# Fractionally occupied free atom
atom = OneOrbital()
levels = {n: atom.solve(n) for n in (0.25, 0.49, 0.5, 0.51, 0.75, 1.0)}
E1 = levels[1.0][0]
delta = 2 * levels[0.5][0] - E1
orb1 = levels[1.0][2]
D1 = np.outer(orb1, orb1)
frozen_own = 2 * atom.energy_fock(D1 / 2)[0] - E1
assert delta <= frozen_own + 1e-7 and frozen_own < 0
slope = (levels[0.51][0] - levels[0.49][0]) / 0.02
assert abs(slope - levels[0.5][1]) * EV < 0.01
ladder = np.array([0.0] + [levels[n][0] for n in (0.25, 0.5, 0.75, 1.0)])
assert np.all(np.diff(ladder, 2) > 0)

PBE0 = dict(xc="0.75*pbe,pbe", exx=0.25)
E1_pbe0 = atom.solve(1.0, **PBE0)[0]
delta_pbe0 = 2 * atom.solve(0.5, **PBE0)[0] - E1_pbe0
HF = dict(xc=None, exx=1.0)
E1_hf = atom.solve(1.0, **HF)[0]
delta_hf = 2 * atom.solve(0.5, **HF)[0] - E1_hf
assert abs(delta_hf) < 1e-7 and delta < delta_pbe0 < 0

# Dissociation curves, each relative to its own separate H + H+
R_ang = np.array([0.9, 1.06, 1.13, 1.3, 1.6, 2, 2.5, 3, 4, 6, 10, 20])
pbe_curve, exact_curve, basis_errors = [], [], []
for Ra in R_ang:
    R = Ra / ANG
    ion = OneOrbital(R)
    pbe_curve.append(ion.solve()[0] - E1)
    exact = exact_h2plus(R)
    exact_curve.append(exact + 0.5)
    basis_errors.append(ion.core_energy() - exact)
    if Ra == 10:
        R10 = R
        pbe0_10 = ion.solve(**PBE0)[0] - E1_pbe0
        orb = np.concatenate([orb1, np.zeros_like(orb1)])
        localized = ion.energy_fock(np.outer(orb, orb))[0] - E1
pbe_curve, exact_curve = np.array(pbe_curve), np.array(exact_curve)
basis_error = max(np.abs(basis_errors))
assert basis_error * EV < 0.02
i10 = int(np.where(R_ang == 10)[0][0])
assert abs(exact_curve[i10] / (-9 / (4 * R10**4)) - 1) < 0.05
for i in (i10, i10 + 1):
    tail = delta + ANG / (4 * R_ang[i])
    assert abs(pbe_curve[i] - tail) * EV < 0.01
assert abs(pbe0_10 - delta_pbe0 - 0.75 / (4 * R10)) * EV < 0.01
assert abs(localized) * EV < 0.01
assert localized - pbe_curve[i10] > 1 / EV
assert np.all(pbe_curve < 0)
outer = np.where(R_ang > 1.2)[0]
top = outer[np.argmax(pbe_curve[outer])]
assert outer[0] < top < outer[-1]
assert np.all(np.diff(pbe_curve[top:]) < 0)

# Sharing the electron as n and 1-n between protons 10 angstrom apart
share = {}
for n in (0.5, 0.75, 1.0):
    other = 0.0 if n == 1.0 else levels[1 - n][0]
    share[n] = levels[n][0] + other + n * (1 - n) / R10 - E1
assert share[0.5] < share[0.75] < share[1.0]
assert abs(share[0.5] - pbe_curve[i10]) * EV < 0.01

# Sizes of neglected effects, for rough hydrogen-plasma conditions
best = minimize_scalar(exact_h2plus, bounds=(1.6, 2.5), method="bounded")
R0, step = best.x, 0.02
curv = (exact_h2plus(R0 + step) - 2 * exact_h2plus(R0)
        + exact_h2plus(R0 - step)) / step**2
mass = const.m_p / const.m_e / 2
zero_point = 0.5 * np.sqrt(curv / mass) * EV
T_gas, p_torr, ions_cm3 = 500.0, 0.1, 1e11
thermal = const.k * T_gas / const.e
d_ion = (3 / (4 * np.pi * ions_cm3 * 1e6))**(1 / 3)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * d_ion)
gas_density = p_torr * const.torr / (const.k * T_gas)
d_gas = (3 / (4 * np.pi * gas_density))**(1 / 3) * 1e9
relativity = const.fine_structure**2 / 8 * EV
gap = abs(delta) * EV
assert max(zero_point, thermal, coulomb, relativity,
           basis_error * EV) < 0.2 * gap
assert d_gas > 2 * R_ang[-1] / 10

print("H2+ energy relative to separate H + H+ (eV)")
print("R (angstrom)    PBE      exact")
for Ra, p, e in zip(R_ang, pbe_curve, exact_curve):
    print(f"{Ra:8.2f}    {p*EV:8.3f}  {e*EV:9.4f}")
print(f"Highest sampled outer PBE point: R = {R_ang[top]:.1f} angstrom,"
      f" {pbe_curve[top]*EV:.3f} eV")
print(f"Exact minimum: R = {R0*ANG:.3f} angstrom,"
      f" depth {(-0.5-best.fun)*EV:.3f} eV")
low = int(np.argmin(pbe_curve[:4]))
print(f"PBE depth at {R_ang[low]:.2f} angstrom, separate fragments:"
      f" {-pbe_curve[low]*EV:.3f} eV")
print(f"PBE depth at {R_ang[low]:.2f} angstrom, from ion at 10 angstrom:"
      f" {(pbe_curve[i10]-pbe_curve[low])*EV:.3f} eV")
print("Frozen exact 1s density")
print(f"J = {J1s*EV:.3f} eV; PBE Ex = {Ex1*EV:.3f} eV;"
      f" PBE Ec = {Ec1*EV:.3f} eV")
print(f"2 Ex[n/2] = {2*Exh*EV:.3f} eV; 2 Ec[n/2] = {2*Ech*EV:.3f} eV")
print(f"Upper bound on exchange part of gap: {bound_x*EV:.3f} eV")
print(f"Exchange part of gap: {frozen_x*EV:.3f} eV")
print(f"Gap with correlation: {frozen_1s*EV:.3f} eV")
print("PBE atom with n electrons: E(n) and orbital energy (eV)")
for n in (0.25, 0.5, 0.75, 1.0):
    print(f"n = {n:.2f}: {levels[n][0]*EV:9.3f} {levels[n][1]*EV:9.3f}")
print(f"Slope dE/dn at n = 0.5: {slope*EV:.3f} eV")
print(f"Frozen gap with PBE orbital: {frozen_own*EV:.3f} eV")
print(f"Self-consistent gap delta, PBE: {delta*EV:.3f} eV"
      f" = {delta:.5f} hartree")
print(f"Self-consistent gap delta, PBE0: {delta_pbe0*EV:.3f} eV")
print(f"Gap with exact exchange only: {abs(delta_hf)*EV:.4f} eV")
print(f"Tail 1/(4R) at 10 angstrom: {EV/(4*R10):.3f} eV")
print(f"PBE0 ion at 10 angstrom: {pbe0_10*EV:.3f} eV")
print(f"Localized PBE electron at 10 angstrom: {abs(localized)*EV:.4f}"
      " eV from the H + H+ limit (magnitude)")
print("Electron shared as n and 1-n at 10 angstrom (eV): "
      + ", ".join(f"n={n:.2f}: {v*EV:.3f}" for n, v in share.items()))
print(f"Rough plasma inputs: {p_torr:.1f} Torr, {T_gas:.0f} K,"
      f" {ions_cm3:.0e} ions per cm3")
print(f"Harmonic zero-point energy: {zero_point:.3f} eV")
print(f"Thermal energy kT: {thermal:.3f} eV")
print(f"Coulomb energy of neighbouring ion: {coulomb:.5f} eV")
print(f"Neutral spacing radius: {d_gas:.1f} nm")
print(f"Relativistic shift of H atom, size: {relativity:.5f} eV")
print(f"Largest one-electron basis error: {basis_error*EV:.4f} eV")
print("checks complete")
```

It prints:

```
H2+ energy relative to separate H + H+ (eV)
R (angstrom)    PBE      exact
    0.90      -2.716    -2.6322
    1.06      -2.972    -2.7928
    1.13      -2.991    -2.7690
    1.30      -2.918    -2.5863
    1.60      -2.627    -2.0886
    2.00      -2.258    -1.4230
    2.50      -2.003    -0.7989
    3.00      -1.940    -0.4152
    4.00      -2.041    -0.0986
    6.00      -2.297    -0.0066
   10.00      -2.535    -0.0005
   20.00      -2.715    -0.0000
Highest sampled outer PBE point: R = 3.0 angstrom, -1.940 eV
Exact minimum: R = 1.057 angstrom, depth 2.793 eV
PBE depth at 1.13 angstrom, separate fragments: 2.991 eV
PBE depth at 1.13 angstrom, from ion at 10 angstrom: 0.456 eV
Frozen exact 1s density
J = 8.504 eV; PBE Ex = -8.325 eV; PBE Ec = -0.163 eV
2 Ex[n/2] = -6.912 eV; 2 Ec[n/2] = -0.104 eV
Upper bound on exchange part of gap: -2.534 eV
Exchange part of gap: -2.838 eV
Gap with correlation: -2.780 eV
PBE atom with n electrons: E(n) and orbital energy (eV)
n = 0.25:    -4.391   -16.866
n = 0.50:    -8.248   -13.891
n = 0.75:   -11.320   -10.686
n = 1.00:   -13.600    -7.591
Slope dE/dn at n = 0.5: -13.891 eV
Frozen gap with PBE orbital: -2.728 eV
Self-consistent gap delta, PBE: -2.895 eV = -0.10639 hartree
Self-consistent gap delta, PBE0: -2.137 eV
Gap with exact exchange only: 0.0000 eV
Tail 1/(4R) at 10 angstrom: 0.360 eV
PBE0 ion at 10 angstrom: -1.867 eV
Localized PBE electron at 10 angstrom: 0.0001 eV from the H + H+ limit (magnitude)
Electron shared as n and 1-n at 10 angstrom (eV): n=0.50: -2.535, n=0.75: -1.841, n=1.00: 0.000
Rough plasma inputs: 0.1 Torr, 500 K, 1e+11 ions per cm3
Harmonic zero-point energy: 0.144 eV
Thermal energy kT: 0.043 eV
Coulomb energy of neighbouring ion: 0.00108 eV
Neutral spacing radius: 49.8 nm
Relativistic shift of H atom, size: 0.00018 eV
Largest one-electron basis error: 0.0101 eV
checks complete
```
